# The Lévy-Leblond equation: the limit $c\to\infty$ of the Dirac equation

The limit gives two coupled first-order equations for two-component spinors. They contain the Pauli equation with $g=2$, and their current contains the spin part as a curl. Below, the equations, their Galilei covariance, the current and the magnetic moment are derived, then evaluated for the 1s state of hydrogen.

## 1. Premises and conventions

- SI units. The particle has mass $m$, charge $q$ and spin 1/2; $V=q\Phi$ is its potential energy and $\mathbf A$ the vector potential, with $\mathbf B=\nabla\times\mathbf A$.
- $\mathbf p=-i\hbar\nabla$ and $\boldsymbol\pi=\mathbf p-q\mathbf A$.
- The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\varepsilon_{ijk}\sigma_k$, with repeated indexes summed.
- The Dirac matrices are in the standard representation, $\beta=\mathrm{diag}(1,-1)$ in blocks, with $\boldsymbol\sigma$ in the off-diagonal blocks of $\boldsymbol\alpha$.
- As $c$ grows, $m,q,\hbar,V$ and $\mathbf A$ stay fixed.
- $\mathbf j$ is the probability current. The electric current density is $q\,\mathbf j$.
- Bound states decay fast enough for surface terms at infinity to vanish.

The starting point is

$$i\hbar\,\partial_t\psi=\left(c\,\boldsymbol\alpha\cdot\boldsymbol\pi+\beta mc^2+V\right)\psi .$$

## 2. Rescaling and limit

Remove the rest energy by a phase and take a factor $1/c$ out of the lower component:

$$\psi=e^{-imc^2t/\hbar}\begin{pmatrix}\varphi\\ \chi/c\end{pmatrix}.$$

The time derivative of the phase adds $mc^2$ to the left side of each row. The upper row becomes

$$i\hbar\,\partial_t\varphi=V\varphi+\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi .$$

The lower row, before division, is

$$\frac1c\left(i\hbar\,\partial_t+mc^2\right)\chi=c\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi+\frac1c\left(V-mc^2\right)\chi .$$

Dividing by $c$ and collecting the mass terms gives

$$\frac{1}{c^2}\,i\hbar\,\partial_t\chi=\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi+\left(\frac{V}{c^2}-2m\right)\chi .$$

So far nothing has been approximated. For a stationary state, $i\hbar\,\partial_t\to E$, where $E$ is the energy measured from $mc^2$:

$$\begin{pmatrix}V&\boldsymbol\sigma\cdot\boldsymbol\pi\\ \boldsymbol\sigma\cdot\boldsymbol\pi&V/c^2-2m\end{pmatrix}\begin{pmatrix}\varphi\\ \chi\end{pmatrix}=E\begin{pmatrix}1&0\\0&1/c^2\end{pmatrix}\begin{pmatrix}\varphi\\ \chi\end{pmatrix}.\tag{D}$$

Now let $c\to\infty$ at fixed $E$. At each point where $V$ is finite, the coefficients $V/c^2$ and $E/c^2$ tend to zero. The limiting equations are

$$\boxed{V\varphi+\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi=E\varphi,\qquad \boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi-2m\chi=0}\tag{L}$$

This is the Lévy-Leblond equation. In its time-dependent form $E\varphi$ is replaced by $i\hbar\,\partial_t\varphi$. The metric on the right of (D) has become $\mathrm{diag}(1,0)$, so the normalisation

$$\int\left(\varphi^\dagger\varphi+\frac{\chi^\dagger\chi}{c^2}\right)d^3r=1\quad\text{becomes}\quad\int\varphi^\dagger\varphi\,d^3r=1 .$$

The lower component stays in the equations but drops out of the density.

**What happens to the negative energies.** For a free plane wave of momentum $\mathbf p$, the determinant of (D) is $\left[E(2m+E/c^2)-p^2\right]^2$. Its zeros are

$$E=-mc^2\pm\sqrt{m^2c^4+p^2c^2}.$$

The lower root is at most $-2mc^2$ and goes to $-\infty$. The upper root tends to $p^2/2m$. With the metric $\mathrm{diag}(1,0)$ the determinant is $(2mE-p^2)^2$, which has the finite root alone.

## 3. Equivalence to the Pauli equation

The second equation of (L) is algebraic in $\chi$:

$$\chi=\frac{\boldsymbol\sigma\cdot\boldsymbol\pi}{2m}\,\varphi .$$

Insert this in the first equation:

$$\left[\frac{(\boldsymbol\sigma\cdot\boldsymbol\pi)^2}{2m}+V\right]\varphi=E\varphi .$$

The product rule for Pauli matrices gives $(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\boldsymbol\pi^2+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi)$. The cross product does not vanish, because the components of $\boldsymbol\pi$ need not commute. Acting on a function $f$,

$$(\boldsymbol\pi\times\boldsymbol\pi)f=i\hbar q\left[\nabla\times(\mathbf Af)+\mathbf A\times\nabla f\right]=i\hbar q\,\mathbf B f ,$$

since $\nabla\times(\mathbf Af)=f\,\nabla\times\mathbf A-\mathbf A\times\nabla f$. Therefore

$$\left[\frac{\boldsymbol\pi^2}{2m}-\frac{q\hbar}{2m}\,\boldsymbol\sigma\cdot\mathbf B+V\right]\varphi=E\varphi .$$

With $\mathbf S=\hbar\boldsymbol\sigma/2$ and the convention that the spin energy is $-g\,(q/2m)\,\mathbf S\cdot\mathbf B$, this is the Pauli equation with $g=2$.

Conversely, let $\varphi$ solve this Pauli equation and define $\chi=\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi/2m$. The second equation of (L) then holds by definition, and the first is the Pauli equation rewritten. The two descriptions are equivalent. The same steps hold with $i\hbar\,\partial_t$ in place of $E$.

## 4. Galilei covariance

Let $\varphi,\chi$ solve the time-dependent form of (L) with potentials $V,\mathbf A$. For a constant velocity $\mathbf v$, write $\mathbf r_v=\mathbf r-\mathbf vt$ and define

$$\varphi'(\mathbf r,t)=e^{if/\hbar}\,\varphi(\mathbf r_v,t),\qquad \chi'(\mathbf r,t)=e^{if/\hbar}\left[\chi+\tfrac12\,\boldsymbol\sigma\cdot\mathbf v\,\varphi\right](\mathbf r_v,t),$$

$$f=m\mathbf v\cdot\mathbf r-\tfrac12mv^2t,\qquad \mathbf A'(\mathbf r,t)=\mathbf A(\mathbf r_v,t),\qquad V'(\mathbf r,t)=\left[V+q\,\mathbf v\cdot\mathbf A\right](\mathbf r_v,t).$$

The claim is that the primed quantities solve the same equations. Below, unprimed functions are taken at $(\mathbf r_v,t)$.

*Second equation.* The gradient of the phase adds $m\mathbf v$ to $\boldsymbol\pi$, so

$$\boldsymbol\sigma\cdot\boldsymbol\pi'\varphi'=e^{if/\hbar}\left(2m\chi+m\,\boldsymbol\sigma\cdot\mathbf v\,\varphi\right)=2m\chi' .$$

*First equation, left side.* The phase contributes $\tfrac12mv^2$. The moving argument contributes $-i\hbar\,\mathbf v\cdot\nabla\varphi=\mathbf v\cdot\mathbf p\,\varphi$. Together with the extra term in $V'$,

$$(i\hbar\,\partial_t-V')\varphi'=e^{if/\hbar}\left[i\hbar\,\partial_t-V+\mathbf v\cdot\boldsymbol\pi+\tfrac12mv^2\right]\varphi .$$

*First equation, right side.*

$$\boldsymbol\sigma\cdot\boldsymbol\pi'\chi'=e^{if/\hbar}\left[\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi+m\,\boldsymbol\sigma\cdot\mathbf v\,\chi+\tfrac12(\boldsymbol\sigma\cdot\boldsymbol\pi)(\boldsymbol\sigma\cdot\mathbf v)\varphi+\tfrac12mv^2\varphi\right].$$

Since $\mathbf v$ is constant, $(\boldsymbol\sigma\cdot\boldsymbol\pi)(\boldsymbol\sigma\cdot\mathbf v)=2\mathbf v\cdot\boldsymbol\pi-(\boldsymbol\sigma\cdot\mathbf v)(\boldsymbol\sigma\cdot\boldsymbol\pi)$. With $\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi=2m\chi$, the third term equals $\mathbf v\cdot\boldsymbol\pi\,\varphi-m\,\boldsymbol\sigma\cdot\mathbf v\,\chi$. Its last part cancels the second term. What remains equals the left side, because $(i\hbar\,\partial_t-V)\varphi=\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi$.

For a rotation $R$, choose the $2\times2$ unitary matrix $U$ with $U\,\boldsymbol\sigma\cdot\mathbf a\,U^\dagger=\boldsymbol\sigma\cdot(R\mathbf a)$. Applying $U$ to both components, and rotating positions and potentials, multiplies both equations by $U$. Translations shift all arguments together. This completes the covariance under boosts, rotations and translations.

## 5. The current

The Dirac current is $\psi^\dagger c\,\boldsymbol\alpha\,\psi$. In the rescaled components the factors of $c$ cancel:

$$\mathbf j=\varphi^\dagger\boldsymbol\sigma\chi+\chi^\dagger\boldsymbol\sigma\varphi .$$

This form holds for every $c$, and hence in the limit. There, insert $\chi=\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi/2m$ and use the product rule:

$$j_i=\frac1{2m}\left[\varphi^\dagger\pi_i\varphi+i\varepsilon_{ijk}\,\varphi^\dagger\sigma_k\pi_j\varphi\right]+\text{c.c.}$$

The first term and its conjugate give $\mathrm{Re}(\varphi^\dagger\pi_i\varphi)/m$. In the second, the conjugate enters with the opposite sign, and the vector potential cancels:

$$\varphi^\dagger\sigma_k\pi_j\varphi-(\pi_j\varphi)^\dagger\sigma_k\varphi=-i\hbar\,\partial_j\left(\varphi^\dagger\sigma_k\varphi\right).$$

Multiplying by $i\varepsilon_{ijk}/2m$ yields a curl:

$$\boxed{\mathbf j=\frac1m\,\mathrm{Re}\left(\varphi^\dagger\boldsymbol\pi\varphi\right)+\frac{\hbar}{2m}\,\nabla\times\left(\varphi^\dagger\boldsymbol\sigma\varphi\right)}\tag{J}$$

The second term is the spin current density. Here this name means the probability current produced by the spin density, not a flow of spin.

**Continuity.** The product rule for derivatives gives

$$\varphi^\dagger\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi=(\boldsymbol\sigma\cdot\boldsymbol\pi\,\varphi)^\dagger\chi-i\hbar\,\nabla\cdot(\varphi^\dagger\boldsymbol\sigma\chi).$$

By (L) the first term on the right is $2m\chi^\dagger\chi$, which is real. The time-dependent equation gives $i\hbar\,\partial_t(\varphi^\dagger\varphi)=\varphi^\dagger\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi-\text{c.c.}$, where $V$ has cancelled. Hence $\partial_t(\varphi^\dagger\varphi)+\nabla\cdot\mathbf j=0$.

A curl has no divergence, so continuity alone cannot fix the spin term. The Dirac current fixes it, and so does the response to a magnetic field, which follows.

## 6. The magnetic moment

Write (D) as $H\Psi=EM\Psi$, with $M=\mathrm{diag}(1,1/c^2)$. Its limit has $M=\mathrm{diag}(1,0)$. Change the vector potential by a small $\delta\mathbf A$. To first order,

$$(H-EM)\,\delta\Psi+(\delta H-\delta E\,M)\Psi=0 ,$$

where $\Psi$ is the state from which the perturbed state starts. Project on $\Psi$. The first term vanishes because $H$ and $M$ are Hermitian, and the normalisation is $\int\Psi^\dagger M\Psi\,d^3r=1$. Since $\delta H$ consists of $-q\,\boldsymbol\sigma\cdot\delta\mathbf A$ in the two off-diagonal blocks,

$$\delta E=-q\int\mathbf j\cdot\delta\mathbf A\,d^3r .$$

For a uniform field take $\delta\mathbf A=\tfrac12\mathbf B\times\mathbf r$. Then $\mathbf j\cdot(\mathbf B\times\mathbf r)=\mathbf B\cdot(\mathbf r\times\mathbf j)$, and $\delta E=-\boldsymbol\mu\cdot\mathbf B$ with

$$\boldsymbol\mu=\frac q2\int\mathbf r\times\mathbf j\,d^3r .$$

Now use (J) at zero initial vector potential. The first term gives $(q/2m)\langle\mathbf L\rangle$, where $\mathbf L=\mathbf r\times\mathbf p$. For the second, put $\mathbf s=\varphi^\dagger\boldsymbol\sigma\varphi$ and integrate by parts:

$$\int\left[\mathbf r\times(\nabla\times\mathbf s)\right]_i d^3r=\int\left(x_j\partial_is_j-x_j\partial_js_i\right)d^3r=(-1+3)\int s_i\,d^3r .$$

Together,

$$\boldsymbol\mu=\frac{q}{2m}\left(\langle\mathbf L\rangle+2\langle\mathbf S\rangle\right).$$

The factor 2 in front of the spin is the $g$ of Section 3, now obtained from the current.

## 7. Hydrogen 1s at finite $c$ and in the limit

Take an electron, $q=-e$, in the field of a fixed point nucleus without magnetic moment. Then $\mathbf A=0$ and $V=-k/r$, with $k=e^2/4\pi\varepsilon_0$ held fixed. The spinor $\uparrow$ has spin up along $z$. Solve (D) with

$$\varphi=G(r)\uparrow,\qquad \chi=iF(r)\,\boldsymbol\sigma\cdot\hat{\mathbf r}\uparrow .$$

The radial vector field $F\hat{\mathbf r}$ has no curl and has divergence $F'+2F/r$. So (D) reduces to

$$-\frac kr\,G+\hbar\left(F'+\frac{2F}r\right)=EG,\qquad -\hbar G'=\left[2m+\frac1{c^2}\left(E+\frac kr\right)\right]F .$$

Try $G=C\,r^{\gamma-1}e^{-r/a}$ and $F=\kappa G$. Equating the coefficients of $1/r$ and the constants gives four conditions:

$$k=\hbar\kappa(1+\gamma),\qquad E=-\frac{\hbar\kappa}a,\qquad \hbar(1-\gamma)=\frac{\kappa k}{c^2},\qquad \frac\hbar a=\kappa\left(2m+\frac E{c^2}\right).$$

The first and third give $1-\gamma^2=k^2/\hbar^2c^2$. For $k<\hbar c$ take the positive root. Eliminating $a$ from the second and fourth gives $E(1+\kappa^2/c^2)=-2m\kappa^2$. Since $\kappa^2/c^2=(1-\gamma)/(1+\gamma)$, the solution is

$$\gamma=\sqrt{1-\frac{k^2}{\hbar^2c^2}},\qquad \kappa=\frac{k}{\hbar(1+\gamma)},\qquad E=-mc^2(1-\gamma),\qquad a=\frac{\hbar^2}{mk}.$$

The length $a$ does not depend on $c$. As $c\to\infty$, $\gamma\to1$, and

$$E\to-\frac{mk^2}{2\hbar^2},\qquad \kappa\to\frac{\hbar}{2ma},\qquad G\to\frac{e^{-r/a}}{\sqrt{\pi a^3}} .$$

For this state the solution of the Dirac equation thus tends to that of (L), at each $r>0$.

**Current.** The general form of $\mathbf j$ gives, for every $c$,

$$\mathbf j=-2\kappa G^2\,\hat{\mathbf r}\times\hat{\mathbf z}=2\kappa G^2\sin\theta\,\hat{\boldsymbol\phi} .$$

In the limit, with $\rho=e^{-2r/a}/\pi a^3$,

$$\mathbf j=\frac{\hbar}{ma}\,\rho\,\sin\theta\,\hat{\boldsymbol\phi}.$$

Formula (J) confirms this. The limiting $\varphi$ is real, so $\mathrm{Re}(\varphi^\dagger\mathbf p\varphi)=0$. The curl of $\rho\hat{\mathbf z}$ is $-\rho'\sin\theta\,\hat{\boldsymbol\phi}$, with $\rho'=-2\rho/a$. The whole current is spin current.

The electric current through a half-plane bounded by the $z$ axis has magnitude

$$I=e\int_0^\pi\!\!\int_0^\infty j_\phi\,r\,dr\,d\theta=\frac{e\hbar}{2\pi ma^2} .$$

**Moment.** A field along $z$ conserves the $z$ component of the total angular momentum, so it does not mix this state with its spin-down partner, and Section 6 applies. The normalisation gives $\int G^2d^3r=(1+\gamma)/2$. With the weight $G^2$ the mean radius is $a(1+2\gamma)/2$, and the angular mean of $\sin^2\theta$ is $2/3$. Hence

$$\mu_z=-\frac e2\,(2\kappa)\,\frac23\,\frac{a(1+2\gamma)}2\,\frac{1+\gamma}2=-\frac{e\hbar}{2m}\,\frac{1+2\gamma}3 .$$

In the limit $\gamma\to1$ this is $-\mu_B$, with $\mu_B=e\hbar/2m$. It agrees with Section 6 for $\langle\mathbf L\rangle=0$ and $\langle S_z\rangle=\hbar/2$.

## 8. Numerical illustration

Insert the electron mass and the fundamental constants. The length is $a=$ 52.9 pm, and the ratio $j_\phi/\rho$ on the equator is $\hbar/ma=$ 2.19 × 10⁶ m/s. At $r=a$ on the equator the electric current density has magnitude

$$\frac{e\hbar}{ma}\,\frac{e^{-2}}{\pi a^3},$$

where the $e$ in $e^{-2}$ is the base of the natural logarithm. Its value is 1.02 × 10¹⁷ A/m². The total circulating current is $I=$ 1.05 mA, and the moment in the limit is $\mu_z=$ −9.27 × 10⁻²⁴ J/T.

| Quantity | Lévy-Leblond | Dirac |
|---|---|---|
| $E$ in eV | −13.605693 | −13.605874 |
| $\mu_z/\mu_B$ | −1 | −0.99998225 |

Relative to the limit, the finite value of $c$ reduces the magnitude of the moment by $2(1-\gamma)/3=$ 1.78 × 10⁻⁵. The spin current of the Lévy-Leblond equation carries the full moment $-\mu_B$ of the limiting 1s state.